## Problem

A V_K centre in a chloride crystal is a hole shared equally by two neighbouring chlorine nuclei, which together form a Cl$_2^-$ ion with electron spin $S=1/2$. Both stable isotopes, $^{35}$Cl and $^{37}$Cl, have nuclear spin $3/2$. The magnetic field lies along the axis joining the two nuclei. The microwave frequency is fixed and the field is swept.

(a) Show that an ion with two $^{35}$Cl nuclei gives seven equally spaced lines with intensities $1:2:3:4:3:2:1$.

(b) Find the lines added by ions that contain $^{37}$Cl: their number, positions and intensities.

Use a model centre with $g=2$, a resonance field $B_0=340$ mT in the absence of hyperfine coupling, and a $^{35}$Cl coupling $a=10$ mT along the axis. The coupling perpendicular to the axis is $b=1$ mT. Take the rough values $r=0.83$ for the ratio of the nuclear g-factors, $^{37}$Cl to $^{35}$Cl, and $p=0.76$, $q=0.24$ for the fractions of $^{35}$Cl and $^{37}$Cl. Couplings in mT are energies divided by $g\mu_B$. Intensity means the area under an absorption line.

## A tempting solution

Each nucleus shifts the resonance in proportion to its projection $m$. With two nuclei the shift is set by the total $M=m_1+m_2$, which runs from $-3$ to $3$. The number of pairs $(m_1,m_2)$ giving these totals is $1,2,3,4,3,2,1$. This answers (a).

For (b), $^{37}$Cl also has spin $3/2$, so every ion must show the same seven-line pattern, and only the spacing changes. It is $10$ mT for 35-35, $8.3$ mT for 37-37, and the mean, $9.15$ mT, for 35-37. The three patterns share their central line, so there are $7+7+7-2=19$ positions, twelve of them new.

## Where it fails

The answer to (a) is correct. The fault in (b) is the use of $M$ for the mixed ion. The resonance is shifted by the sum of the two hyperfine contributions, $a_1m_1+a_2m_2$. This reduces to a multiple of $m_1+m_2$ when $a_1=a_2$. Equal nuclear spins fix the number of nuclear states, but it is equal couplings that make different states resonate at the same field.

The states $(3/2,1/2)$ and $(1/2,3/2)$ show the difference. Both have $M=2$, but their shifts differ by

$$
\left(\tfrac32a_1+\tfrac12a_2\right)-\left(\tfrac12a_1+\tfrac32a_2\right)=a_1-a_2 ,
$$

which is $10-8.3=1.7$ mT in the mixed ion. One supposed line of weight 2 is really two lines of weight 1.

## Correct solution

### The resonance condition

Take $z$ along the field and the molecular axis. In field units the Hamiltonian is

$$
H=BS_z+\sum_{k=1}^{2}\left[a_kS_zI_{kz}+b_k(S_xI_{kx}+S_yI_{ky})\right]+H_n .
$$

Here $H_n$ contains the nuclear Zeeman energy and a nuclear quadrupole energy symmetric about $z$. Both depend on the nuclear projections but not on the electron spin.

The perpendicular term can be written with raising and lowering operators:

$$
S_xI_{kx}+S_yI_{ky}=\tfrac12\left(S_+I_{k-}+S_-I_{k+}\right).
$$

Every part of it flips the electron spin. It therefore has no matrix elements between states of the same $m_S$, and it changes no energy in first order. What remains is

$$
E(m_S,m_1,m_2)=m_S\left(B+a_1m_1+a_2m_2\right)+E_n(m_1,m_2).
$$

The microwave field flips the electron spin and leaves the nuclear projections unchanged. In the difference between $m_S=+1/2$ and $m_S=-1/2$, the nuclear energy $E_n$ cancels:

$$
\Delta E=B+a_1m_1+a_2m_2 .
$$

At fixed frequency $\nu$, resonance requires $\Delta E=h\nu/(g\mu_B)=B_0$. Hence

$$
B=B_0-a_1m_1-a_2m_2. \tag{1}
$$

The minus sign arises because a positive hyperfine contribution supplies part of the required splitting, so less applied field is needed. For the model centre, $B_0=340$ mT corresponds to 9.517 GHz.

There are $4\times4=16$ nuclear states. Each has the same electron-spin transition strength in this order. They are also equally populated if the hyperfine energies are small compared with $kT$. Within one electron level the hyperfine energy $m_S a(m_1+m_2)$ of a 35-35 ion spans $3a=30$ mT, which corresponds to 0.040 K, so equal populations are a good approximation at temperatures well above this. The ion is held fixed in the crystal and does not rotate. Its two nuclei can be labelled by their sites, and no nuclear state is excluded by exchange symmetry. Each of the 16 states then contributes one unit of intensity.

### (a) Two $^{35}$Cl nuclei

Equal sharing of the hole gives $a_1=a_2=a$, and equation (1) becomes

$$
B=B_0-aM,\qquad M=m_1+m_2 .
$$

The total $M$ takes the seven integer values from $-3$ to $3$, so neighbouring lines are separated by $a$.

To count the states for $M\ge0$, set $m_2=M-m_1$. The condition $m_2\le3/2$ requires $m_1\ge M-3/2$, while $m_1$ itself cannot exceed $3/2$. The condition $m_2\ge-3/2$ is then satisfied as well. Since $m_1$ advances in unit steps, the number of choices is

$$
\tfrac32-\left(M-\tfrac32\right)+1=4-M .
$$

Reversing both projections changes $M$ to $-M$ without changing the count. For either sign,

$$
n(M)=4-|M| .
$$

The intensities are therefore $1:2:3:4:3:2:1$, and their sum is 16, as it must be.

This result depends on equal couplings. If the surroundings made the hole favour one nucleus, $a_1$ and $a_2$ would differ even for two $^{35}$Cl nuclei, and lines of the same $M$ would split.

### (b) Ions containing $^{37}$Cl

Assume that changing the isotope leaves the hole distribution unchanged. The hyperfine coupling is then proportional to the nuclear g-factor, so the $^{37}$Cl coupling is $ra=0.83\times10=8.3$ mT.

**The 37-37 ion.** Its couplings are equal, and the count from (a) applies:

$$
B=B_0-raM,\qquad n(M)=4-|M| .
$$

This is again a $1:2:3:4:3:2:1$ pattern, with spacing 8.3 mT.

**The 35-37 ion.** Let $m_1$ belong to $^{35}$Cl and $m_2$ to $^{37}$Cl. Equation (1) gives

$$
B=B_0-a(m_1+rm_2). \tag{2}
$$

To compare this with the tempting solution, define $d=m_1-m_2$. Then $m_1=(M+d)/2$ and $m_2=(M-d)/2$, so

$$
a(m_1+rm_2)=\frac{a(1+r)}2M+\frac{a(1-r)}2d .
$$

The first term is the supposed seven-line pattern with the mean coupling. The second splits each line of that pattern according to $d$. At fixed $M$, the values of $d$ differ by steps of 2, so the lines within a group are separated by $a(1-r)=1.7$ mT. They lie symmetrically about the supposed position, because exchanging the values of $m_1$ and $m_2$ reverses $d$. The tempting solution thus gives the centre of each group correctly, but not its lines.

The offsets $a(m_1+rm_2)=10m_1+8.3m_2$ are as follows.

| $M$ | Offsets (mT) |
|---|---|
| 3 | 27.45 |
| 2 | 19.15, 17.45 |
| 1 | 10.85, 9.15, 7.45 |
| 0 | 2.55, 0.85, −0.85, −2.55 |

For example, $(3/2,-1/2)$ gives $15-4.15=10.85$ mT. Negative $M$ repeats the first three rows with opposite signs. The total is $2(1+2+3)+4=16$ separate lines of equal intensity, none of them at $B_0$.

### Do lines of different ions coincide?

In units of $a$, the offsets are $M$ for 35-35, $rM'$ for 37-37 and $m_1+rm_2$ for 35-37. Here $M$ and $M'$ are integers between $-3$ and $3$. The central lines $M=M'=0$ coincide for every $r$. Other coincidences with $0<r<1$ need special ratios:

- 35-35 with 37-37: $r=M/M'$. The possible values below 1 are $1/3$, $1/2$ and $2/3$.
- 35-35 with 35-37: $r=(M-m_1)/m_2$. The numerator is half an odd integer and $m_2$ is $\pm1/2$ or $\pm3/2$, so $r$ is an odd integer or an odd integer divided by 3. Below 1 this leaves $1/3$.
- 37-37 with 35-37: $r=m_1/(M'-m_2)$. This is a ratio of odd integers whose numerator has magnitude 1 or 3. The largest value below 1 is $3/5$.
- Two 35-37 lines: $m_1-m_1'=r(m_2'-m_2)$. Both differences are integers of magnitude at most 3, so the values below 1 are again $1/3$, $1/2$ and $2/3$.

No such coincidence occurs for $2/3<r<1$, a range that includes $r=0.83$. The number of distinct positions is therefore

$$
7+16+7-1=29 ,
$$

of which 22 are additional to the original seven.

### Intensities

If isotopes occupy the two sites at random, a 35-35 ion has probability $p^2=0.578$ and a 37-37 ion has probability $q^2=0.058$. The mixed ion can be formed in two ways, 35-37 or 37-35, so its probability is $2pq=0.365$.

Each probability is divided among 16 nuclear states. An outermost 35-35 line, which comes from one state, has intensity $p^2/16$. Relative to it, each mixed line has intensity

$$
\frac{2pq/16}{p^2/16}=\frac{2q}{p}=\frac{0.48}{0.76}=0.63 .
$$

A 37-37 line has relative intensity

$$
\frac{q^2(4-|M|)/16}{p^2/16}=\left(\frac qp\right)^2(4-|M|)=0.10\,(4-|M|).
$$

At $B_0$ the two homonuclear central lines add to $4+0.40=4.40$. The tempting solution would also put four units of mixed intensity there, $4\times0.632=2.53$, and predict 6.93 instead.

### When the pattern can be seen

Distinct positions need not be resolved. The smallest separation in this example is 0.85 mT, for instance between the offsets 10.00 and 10.85 mT. In the calculated spectrum, Gaussian lines with a full width at half maximum of 0.24 mT give 29 separate peaks. With a width of 1.5 mT, 15 peaks remain.

The perpendicular coupling also shifts the lines in second order. For one nucleus, the upper state $|+,m\rangle$ is coupled to $|-,m+1\rangle$, and the lower state $|-,m\rangle$ to $|+,m-1\rangle$. The squared matrix elements are

$$
\frac{b^2}{4}\left(\frac{15}{4}-m^2-m\right),\qquad
\frac{b^2}{4}\left(\frac{15}{4}-m^2+m\right).
$$

To leading order the energy separation is $B_0$ in both cases. The upper state is pushed up and the lower state down, so the two shifts add in the transition energy:

$$
\delta(\Delta E)=\frac{b^2}{4B_0}\left[\left(\frac{15}{4}-m^2-m\right)+\left(\frac{15}{4}-m^2+m\right)\right]
=\frac{b^2}{2B_0}\left(\frac{15}{4}-m^2\right).
$$

The resonance field falls by this amount. For two nuclei these diagonal contributions add. Second order also produces cross terms proportional to $b_1b_2(I_{1+}I_{2-}+I_{1-}I_{2+})/B_0$, which connect $(m_1,m_2)$ to $(m_1\pm1,m_2\mp1)$ and have no diagonal elements. In the mixed ion they join states that already differ in energy, so they act only in higher order. In an ion with equal couplings they can split a line into components separated by amounts of order $b^2/B_0$. The intensity-weighted mean transition energy of such a line is the trace of the upper-level energies minus the trace of the lower-level energies over its states, divided by their number. The cross terms do not change these traces, so the average of the diagonal shifts gives the shift of the mean position. The perpendicular coupling of $^{37}$Cl is $rb=0.83$ mT. A mixed line with $|m_1|=|m_2|=1/2$ therefore moves by

$$
\frac{(1^2+0.83^2)\times3.5}{2\times340}=0.0087\ \text{mT},
$$

about one hundredth of the smallest separation. The first-order pattern is adequate here; it would fail if $b^2/B_0$ became comparable with the separations to be resolved. Diagonalizing the full Hamiltonian, with perpendicular coupling and nuclear terms included, confirms the line areas and these mean shifts.

The result applies to centres whose axis lies along the field. Centres with other orientations have their own resonance fields and must be treated separately.

## Numerical output

The Python program itself is not reproduced here. It printed:

```
g factor: 2.0
Central field B0: 340.0 mT
Microwave frequency: 9.517 GHz
35Cl parallel coupling: 10.00 mT
37Cl parallel coupling: 8.30 mT
35Cl perpendicular coupling: 1.00 mT
Model quadrupole parameter: 0.50 mT
Model nuclear/electron Zeeman ratio: 1.5e-04
Rough nuclear g ratio r: 0.83
Rough isotope fractions p, q: 0.76, 0.24
35-35 ion fraction: 0.5776
35-37 ion fraction: 0.3648
37-37 ion fraction: 0.0576
Hyperfine span 3a divided by k: 0.0403 K
Simulated 35-35 areas: 1.000 2.000 3.000 4.000 3.000 2.000 1.000
Simulated 37-37 areas: 1.000 2.000 3.000 4.000 3.000 2.000 1.000
Offsets +/- from B0; intensity relative to outer 35-35 line
offset/mT  pair          formula  simulated
    0.00  35-35+37-37    4.3989    4.3988
    0.85  35-37          0.6316    0.6316
    2.55  35-37          0.6316    0.6316
    7.45  35-37          0.6316    0.6316
    8.30  37-37          0.2992    0.2992
    9.15  35-37          0.6316    0.6316
   10.00  35-35          3.0000    2.9998
   10.85  35-37          0.6316    0.6317
   16.60  37-37          0.1994    0.1994
   17.45  35-37          0.6316    0.6316
   19.15  35-37          0.6316    0.6316
   20.00  35-35          2.0000    2.0000
   24.90  37-37          0.0997    0.0997
   27.45  35-37          0.6316    0.6316
   30.00  35-35          1.0000    1.0000
Distinct line positions: 29
Extra positions beyond seven: 22
Smallest line separation: 0.850 mT
Largest coincidence ratio below 1: 2/3
Peaks at width 0.24 mT: 29
Peaks at width 1.50 mT: 15
Largest mean shift from first order: 0.0087 mT
Largest error of shift formula: 0.00008 mT
all tests passed
```
